THE J-MATRIX PHASE-SHIFT FORMULA WITH A COULOMB REFERENCE

1. Premises

A nonrelativistic electron of energy E = k²/2 > 0 and angular momentum l scatters elastically from a fixed, spherically symmetric ion. We use atomic units, ħ = m = e²/(4πε₀) = 1, so lengths are in bohr and energies in hartree. Replacing m by an isotropic effective mass and ε₀ by a host permittivity gives the same equations for a carrier at an unscreened ionized dopant.

The function ψ(r), which is r times the radial wave function, obeys

(H₀ + V − E)ψ = 0,   H₀ = −½ d²/dr² + l(l+1)/(2r²) + z/r.   (1)

For an electron outside a singly charged positive ion, z = −1. The remaining potential V(r) is real, decays exponentially, and is no more singular than 1/r at the origin. We require ψ to be regular, meaning that it vanishes at the origin at least as fast as r^(l+1).

For V = 0, equation (1) is solved by the standard Coulomb functions F, which is regular, and G, which is not. With η = z/k, they behave at large r as

F → sin Θ,   G → cos Θ,   Θ = kr − η ln(2kr) − lπ/2 + arg Γ(l+1+iη).

Their Wronskian is F′G − FG′ = k. The phase shift δ caused by V is defined, modulo π, by

ψ → F + G tan δ.   (2)

We will keep H₀ whole, replace V by a finite matrix, and solve the resulting problem for tan δ. Integrals over r run from 0 to ∞ unless limits are shown, and δ_mn is the Kronecker symbol.

2. A basis that makes H₀ − E tridiagonal

Choose a scale λ > 0, put x = λr, and define, with the associated Laguerre polynomials L,

φ_n = x^(l+1) e^(−x/2) L_n^(2l+1)(x),   n = 0, 1, 2, …

Laguerre orthogonality gives ∫φ_m φ_n dr/r = w_n δ_mn, where w_n = (n+2l+1)!/n!. The partner functions χ_n = φ_n/(w_n r) therefore satisfy ∫χ_m φ_n dr = δ_mn. We call u_n = ∫χ_n u dr the coefficients of a function u.

Laguerre's differential equation and three-term recurrence become

(H₀ − E)φ_n = [λ(n+l+1)/2 + z] φ_n/r − ½(k² + λ²/4) φ_n,   (3)

xφ_n = 2(n+l+1)φ_n − (n+1)φ_(n+1) − (n+2l+1)φ_(n−1),

with φ_(−1) = 0. Dividing the recurrence by λr expresses φ_n through three neighbouring χ functions. The overlap matrix S_mn = ∫φ_m φ_n dr is thus tridiagonal, with

S_nn = 2(n+l+1)w_n/λ,   S_(n,n+1) = S_(n+1,n) = −(n+2l+2)w_n/λ.   (4)

The first term of (3) is proportional to χ_n. Hence (H₀ − E)φ_n = Σ_m J_mn χ_m, where J_mn = ∫φ_m (H₀ − E)φ_n dr is tridiagonal too. Define an angle θ between 0 and π by

cos θ = (k² − λ²/4)/(k² + λ²/4),   sin θ = kλ/(k² + λ²/4),

and abbreviate D = k/(2 sin θ) and a_n = (n+l+1) cos θ − η sin θ. Inserting (4) into (3) gives

J_nn = −2D w_n a_n,   J_(n,n+1) = D w_n (n+2l+2),   J_(n,n−1) = D w_n n.   (5)

Let u be regular, and let u and u′ grow more slowly than some exponential e^(κr) with κ < λ/2. Two integrations by parts then move H₀ from u onto φ_n without boundary terms:

∫φ_n (H₀ − E)u dr = D w_n [(n+2l+2)u_(n+1) − 2a_n u_n + n u_(n−1)].   (6)

The differential operator has become a three-term recursion.

3. The sine-like coefficients

Let s_n be the coefficients of F. Since (H₀ − E)F = 0, the bracket in (6) vanishes for them. Writing s_n = s₀ w₀ P_n/w_n gives

(n+1)P_(n+1) = 2a_n P_n − (n+2l+1)P_(n−1),   P₀ = 1,   P_(−1) = 0.   (7)

This recursion defines the Pollaczek polynomials of Meixner–Pollaczek type. Multiplying it by tⁿ and summing gives an equation for Φ(t) = Σ P_n tⁿ:

(1 − 2t cos θ + t²)Φ′ = [2a₀ − (2l+2)t]Φ.

With q = e^(−iθ), the solution that has Φ(0) = 1 is

Φ(t) = (1 − t/q)^(−l−1−iη) (1 − qt)^(−l−1+iη).   (8)

To find s₀ = ∫χ₀F dr, use the standard form

F = (2^l/w₀) e^(−πη/2) |Γ(l+1+iη)| (kr)^(l+1) e^(−ikr) ₁F₁(l+1−iη; 2l+2; 2ikr)

and the Laplace transform

∫r^(γ−1) e^(−pr) ₁F₁(μ; γ; νr) dr = Γ(γ) p^(μ−γ) (p−ν)^(−μ),

valid for γ > 0, Re p > 0 and Re p > Re ν. Here p = λ/2 + ik has argument (π−θ)/2, and p − ν is its complex conjugate. The result is

s₀ = (2 sin θ)^(l+1) e^(η(π/2−θ)) |Γ(l+1+iη)|/(2w₀) > 0.   (9)

4. The cosine-like coefficients

G is not regular, so (6) does not apply to it. We replace it by

C(r) = [G(r) ∫₀^r Fχ₀ dr′ + F(r) ∫_r^∞ Gχ₀ dr′]/s₀.

Near the origin χ₀ goes as r^l and G as r^(−l), so C is regular. At large r the first integral tends to s₀ and the second to zero, so C → G. Differentiating twice and using the Wronskian gives

(H₀ − E)C = kχ₀/(2s₀).   (10)

By (6), the coefficients c_n of C obey

(n+2l+2)c_(n+1) − 2a_n c_n + n c_(n−1) = K δ_n0,   K = sin θ/(w₀s₀).   (11)

This leaves c₀ open. To fix it, consider, with principal values of the powers,

I_n = ∫₀¹ tⁿ (1−t)^(l+iη) (1−q²t)^(l−iη) dt.

The function tⁿ(1−t)^(l+1+iη)(1−q²t)^(l+1−iη) changes by −δ_n0 between t = 0 and t = 1. Write this change as the integral of the derivative, and use 1 + q² = 2q cos θ and 1 − q² = 2iq sin θ:

(n+2l+2)q² I_(n+1) − 2q a_n I_n + n I_(n−1) = −δ_n0.

Multiplying by −Kqⁿ shows that the sequence −Kq^(n+1)I_n obeys (11). So does c_n + is_n. Their difference obeys the recursion with zero on the right and is therefore a multiple of P_n/w_n.

To find the multiple, continue k analytically to have a small positive imaginary part. Then q = (k − iλ/2)/(k + iλ/2) has |q| < 1, and three facts follow.

• The sequence q^(n+1)I_n is bounded.

• The function C + iF decays exponentially, because it tends to the outgoing wave G + iF. By Bessel's inequality Σ w_n|c_n + is_n|² is finite, so c_n + is_n is bounded.

• Φ is singular at t = q, inside the unit circle, so P_n outgrows every power of n. Since w_n is a polynomial in n, P_n/w_n is unbounded.

The multiple must therefore be zero. Returning to real k by continuity, we have

c_n + is_n = −K q^(n+1) I_n.   (12)

Euler's integral for the hypergeometric function evaluates I_n:

I_n = [n! Γ(l+1+iη)/Γ(n+l+2+iη)] ₂F₁(−l+iη, n+1; n+l+2+iη; q²).   (13)

5. Truncating the potential and matching

Let V_mn = ∫φ_m V φ_n dr. The one approximation of the method is to replace V in (1) by the operator V_N defined by

V_N ψ = Σ χ_m V_mn ψ_n,   with m and n summed from 0 to N−1.

Its matrix equals that of V in the leading N × N block and is zero elsewhere. We seek the solution in the form

ψ = F + T·C + Σ d_n φ_n,   with n summed from 0 to N−2.

The N unknowns are T and the d_n. This function is regular. Each φ_n decays, so ψ → F + TG, and (2) identifies T as tan δ. The finite sum does not reach the index N−1, so

ψ_n = s_n + T c_n   for n ≥ N−1.   (14)

Now apply H₀ + V_N − E to ψ. Under H₀ − E, the term F gives zero, C gives a multiple of χ₀, and each φ_n gives χ functions up to χ_(n+1). The term V_N ψ contains χ₀ to χ_(N−1). The whole result is thus a combination of χ₀ to χ_(N−1), and it vanishes if its integrals with φ₀ to φ_(N−1) vanish.

Let H be the N × N matrix of H₀ + V between the φ_n, and let S now denote the N × N overlap matrix. By (6), the N conditions are

Σ_n (H − ES)_mn ψ_n = −δ_(m,N−1) J_(N−1,N) ψ_N,   m, n = 0, …, N−1.

The right side is the single element of the tridiagonal J that links the block to the outside. If H − ES is invertible, then

ψ_m = −[(H − ES)⁻¹]_(m,N−1) J_(N−1,N) ψ_N.

The d_n can be chosen to satisfy the first N−1 of these equations. The last one reads

ψ_(N−1) = −g J_(N−1,N) ψ_N,   g = [(H − ES)⁻¹]_(N−1,N−1).

Inserting (14) gives s_(N−1) + Tc_(N−1) = −g J_(N−1,N)(s_N + Tc_N). Solving for T yields the J-matrix phase-shift formula,

tan δ = −[s_(N−1) + g J_(N−1,N) s_N]/[c_(N−1) + g J_(N−1,N) c_N].   (15)

Under the premises of section 1, and with a nonzero denominator, (15) is exact for the truncated potential V_N, because the ψ just constructed satisfies its wave equation at every r. The potential enters through the single number g.

6. The formula at the basis eigenvalues

H is real and symmetric, and S is positive definite. The problem Hv_j = E_j Sv_j therefore has N real eigenvalues, with eigenvectors that can be normalized to v_iᵀSv_j = δ_ij. In these vectors H − ES is diagonal, so

g = Σ_j y_j²/(E_j − E),

where y_j is the last component of v_j. Neither H nor S depends on E, so one diagonalization supplies g at all energies.

Let E approach a positive eigenvalue E_j with y_j ≠ 0. Then g diverges, while J_(N−1,N) stays positive by (5). Dividing the numerator and denominator of (15) by g gives the limit

tan δ = −s_N/c_N   at E = E_j.   (16)

7. Illustration: an electron on a model Li⁺ ion

The model ion has a nucleus of charge 3 and two electrons frozen in 1s orbitals of density (ζ³/π)e^(−2ζr), with an assumed exponent ζ = 2.7 per bohr. The incoming electron feels their electrostatic field, with no exchange or polarization, and the results below belong to this model. Gauss's law gives the potential energy −3/r + 2[1/r − (ζ + 1/r)e^(−2ζr)]. Hence z = −1 and

V(r) = −2(ζ + 1/r) e^(−2ζr).

Take l = 0, so that w_n = n+1. To evaluate V_mn, put b = λ/(λ + 2ζ), substitute x = bξ, and use the Laguerre multiplication theorem

L_n^(1)(bξ) = Σ_j B_nj L_j^(1)(ξ),   B_nj = (n+1)! b^j (1−b)^(n−j)/[(j+1)! (n−j)!],

with B_nj = 0 for j > n. The 1/r term then reduces to the orthogonality integral and the ζ term to the overlap integral. With W the diagonal matrix of the w_n,

V_mn = −2b² [B(W + ζbS)Bᵀ]_mn.

Adding this to (5) gives H − ES.

Take E = 10 eV and an assumed basis scale λ = 4 per bohr. Then k = 0.8573 per bohr, η = −1.166 and θ = 2.332 rad. For N = 8, equations (5), (9), (12) and (13) and one matrix inversion give, in atomic units,

s₇ = 0.031117,   s₈ = −0.098575,
c₇ = 0.11395,   c₈ = −0.037715,
J_(7,8) = 42.615,   g = 0.028851.

Formula (15) gives tan δ = 1.333. In the same basis the fourth-lowest eigenvalue lies at 15.4 eV, and at that energy (16) gives δ = 0.888 rad.

To measure the effect of truncation at 10 eV, we also solve (1) directly by Chebyshev collocation. The full V is kept out to an assumed radius of 3 bohr, where the solution is matched to F and G. This gives δ = 0.9053 rad. Formula (15) compares with it as follows.

N = 4:    δ = 0.8316 rad,   difference -0.0737 rad
N = 8:    δ = 0.9271 rad,   difference 0.0219 rad
N = 16:   δ = 0.9069 rad,   difference 0.0016 rad
N = 32:   δ = 0.9060 rad,   difference 0.0007 rad

With 32 basis functions, the J-matrix phase shift of the model ion agrees with the direct solution to better than a hundredth of a radian.